# Contact resistance from a transfer-length structure with shortened gaps

## Problem

A transfer-length structure is a row of equal metal contacts on a strip of semiconductor, separated by gaps of different length. The resistance between neighbouring contacts is plotted against gap length. A straight line is fitted, and its value at zero gap is used to find the contact resistance.

A monolayer MoS$_2$ channel has sheet resistance $S=20$ kilohm per square. The drawn gaps are $D=100$, 200, 300, 500 and 800 nm, but lithography has made every gap $d=50$ nm shorter than drawn. The plot is made with the drawn values.

1. By how much, and in which direction, is each width-normalised contact resistance wrong?
2. What happens to the sheet resistance, transfer length and contact resistivity taken from the same line?
3. Can the line itself reveal the fault?

Here $R$ denotes resistance multiplied by channel width, in ohm micrometres, and $C$ is the true value for one contact as made. The response is taken as linear, the contacts as identical, the width as known, and $S$ as uniform and equal in all gaps.

## First estimate by scaling

The fault removes a strip of channel of length $d$ from every device. For a width of 1 µm the strip is 0.050 µm long, which is 0.050 of a square, so its resistance times width is

$$
S d = 20\,000\ \Omega\times 0.050\ \mathrm{\mu m}=1000\ \Omega\,\mathrm{\mu m}.
$$

The measured resistances are too low by this amount for the gaps claimed, so the contact resistance should come out too low, by something of order 1000 ohm micrometres.

Scaling leaves two points open. It does not fix the numerical factor. Nor does it show that the error is independent of $C$: since $C$ has the same dimension as $Sd$, dimensions alone would allow the error to be $Sd$ times any function of $C/(Sd)$.

## Exact solution within the model

**The fitted line.** The current passes through one contact, the real gap $L$ and a second contact, all in series:

$$
R = 2C + S L .
$$

The real gap is $L=D-d$. Substituting and collecting the terms without $D$ gives

$$
R = 2C + S(D-d) = (2C - S d) + S D .
$$

These values lie on a straight line in $D$, so a least-squares fit returns that line whichever gaps were chosen. Its slope is $S$, which is correct. Its intercept is $2C-Sd$ instead of $2C$. The intercept belongs to two contacts, so the extracted value for one is

$$
C_{\rm ext}=\frac{2C-Sd}{2}=C-\frac{Sd}{2}.
$$

Each contact is therefore underestimated by

$$
C-C_{\rm ext}=\frac{Sd}{2}=\frac{1000}{2}\ \Omega\,\mathrm{\mu m}=500\ \Omega\,\mathrm{\mu m}.
$$

$C$ has cancelled: in this model the absolute error is the same for good and poor contacts.

**The contact itself.** To find the other extracted quantities, we need $C$ in terms of the contact resistivity $r$, the resistance of the metal–semiconductor interface times its area. Let $x$ run under the metal from the contact edge, $x=0$, to the far end, $x=\ell$. Let $V(x)$ be the potential of the sheet relative to the metal, and $i(x)$ the sheet current per unit width. Ohm's law along the sheet and the loss of current into the metal give

$$
\frac{dV}{dx}=-S i,\qquad \frac{di}{dx}=-\frac{V}{r}.
$$

The sheet resistance under the metal is here taken equal to that of the channel. Differentiating the first equation and inserting the second,

$$
\frac{d^2V}{dx^2}=-S\frac{di}{dx}=\frac{S}{r}V=\frac{V}{T^2},\qquad T=\sqrt{r/S}.
$$

$T$ is the transfer length, over which the current passes into a long contact. No current leaves the far end, so $dV/dx=0$ at $x=\ell$. The solution with $V(0)=V_0$ is

$$
V(x)=V_0\,\frac{\cosh[(\ell-x)/T]}{\cosh(\ell/T)} .
$$

Its slope at the edge is $-(V_0/T)\tanh(\ell/T)$, so $i(0)=V_0\tanh(\ell/T)/(ST)$ and

$$
C=\frac{V_0}{i(0)}=S T\coth(\ell/T).
$$

For $\ell\gg T$ the hyperbolic cotangent tends to 1, leaving $C=ST$ and $r=ST^2$.

**Transfer length and resistivity.** For long contacts, dividing $C_{\rm ext}$ by the fitted slope gives

$$
T_{\rm ext}=\frac{C_{\rm ext}}{S}=\frac{ST-Sd/2}{S}=T-\frac d2 ,
$$

and the extracted resistivity is

$$
r_{\rm ext}=S T_{\rm ext}^2=S\left(T-\frac d2\right)^2 .
$$

## Worked numbers

Take a true transfer length of 75 nm and contacts drawn 1000 nm long. If each contact edge has moved outward by 25 nm, every gap loses 50 nm and every inner contact grows to 1050 nm. This is 14 transfer lengths, so the long-contact limit applies:

$$
C=20\,000\times0.075=1500\ \Omega\,\mathrm{\mu m}.
$$

The shortest gap, drawn as 100 nm, is really 50 nm long and has $R=3000+20\,000\times0.050=4000$ ohm micrometres. The longest is really 750 nm long and has $R=18\,000$. Between these two points the drawn gap changes by 0.7 µm, so

$$
\text{slope}=\frac{18\,000-4000}{0.7}=20\,000\ \Omega,\qquad
\text{intercept}=4000-20\,000\times0.1=2000\ \Omega\,\mathrm{\mu m}.
$$

Hence $C_{\rm ext}=1000$ ohm micrometres, 500 below the true value, or 33 % of it. The transfer length appears as 50 nm instead of 75 nm. The contact resistivity falls by the factor $(50/75)^2=4/9$, from $1.125\times10^{-6}$ to $5.0\times10^{-7}$ ohm cm$^2$.

As a test that assumes neither the series law nor the contact formula, the whole device was divided into 1 nm cells and the current balance solved numerically. Fitted against drawn gaps, the resulting resistances give 1000 ohm micrometres per contact; against the real gaps they give 1500. The numerical output follows this text.

## Comparison of the two

The estimate $Sd$ had the right sign and the right dependence on $S$ and $d$, but was twice the exact error per contact. The missing strip is shared between two contacts when the intercept is halved. The series law also settles what scaling left open: the function of $C/(Sd)$ is the constant $1/2$.

**Which sheet resistance counts.** The missing strip is channel, so $S$ in the error is the channel value. With the sheet under the metal held at 20 kilohm per square and the channel changed to 10 or 40 kilohm per square, the numerical solution gives underestimates of 250 and 1000 ohm micrometres. The formulas for $T_{\rm ext}$ and $r_{\rm ext}$ do not carry over to this case, because the fitted slope is no longer the sheet resistance under the metal: $C_{\rm ext}$ divided by the slope gives $1250/10\,000$ µm $=125$ nm and $500/40\,000$ µm $=12.5$ nm for a true transfer length of 75 nm.

**Very good contacts.** If $C<Sd/2$, the extracted value is negative. A transfer length of 20 nm gives $C=400$ and $C_{\rm ext}=-100$ ohm micrometres. Then $T_{\rm ext}=-5$ nm, yet $r_{\rm ext}=ST_{\rm ext}^2$ is still positive, $1/16$ of the true value, so the resistivity alone hides the sign. A negative result can thus come from a gap error, with nothing unphysical in the contact.

**Short contacts.** The result compares $C_{\rm ext}$ with the contact as made. Suppose the contacts are drawn 60 nm long and made 110 nm long, with $T=75$ nm. The formula with $\coth(\ell/T)$ gives 2259 ohm micrometres for the drawn length and 1669 for the made length; the fit gives 1169. The extraction error is still 500. The further difference of 590 is a real improvement, because the contact has become longer.

**A proportional error.** If instead $L=0.9D$, then $R=2C+0.9SD$. The slope falls to 18 000 ohm per square and the contact resistance remains 1500 ohm micrometres. The result above needs an offset that is equal in all gaps.

**Can the line reveal the offset?** One straight line supplies two numbers, $S$ and $2C-Sd$, from which $C$ and $d$ cannot be separated. A negative intercept does show that the data depart from the ideal line $2C+SD$, since $C$ cannot be negative. But it does not give $d$, and for a very good contact random scatter between the gaps can produce it without any common offset. A positive intercept gives no warning. A structure with no gap error and $T=50$ nm reproduces the data above to within 0.1 ohm micrometre. A direct remedy is to measure the gaps, for instance by electron microscopy, and to fit against those lengths. At this sheet resistance, each nanometre of common error left in the gaps shifts the result by $20\,000\times0.001/2=10$ ohm micrometres.

## The model beside real devices

The parameters are round values for a strongly gated monolayer at 300 K. An electron density $n=10^{13}$ cm$^{-2}$ and the chosen $S$ imply a mobility $1/(enS)=31$ cm$^2$/Vs, where $e$ is the elementary charge. A mobility of some tens is typical for this material, as a rough statement. Its contact resistances range from about a hundred ohm micrometres or less to many thousands, so a 500 ohm micrometre error can be minor or can exceed the quantity sought.

The assumption of equal sheet resistance in all gaps can fail. The fitted intercept is a weighted sum $\sum_j w_jR_j$. For $N$ gaps with mean $\bar D$,

$$
w_j=\frac1N-\frac{\bar D\,(D_j-\bar D)}{\sum_m(D_m-\bar D)^2}.
$$

This follows from writing the intercept as the mean of $R$ minus the fitted slope times $\bar D$. Here $\bar D=380$ nm and the sum in the denominator is 308 000 nm$^2$. Independent scatter of 5 % in $S$ changes each $R_j$ by $0.05\,SL_j$ (one standard deviation), so the standard deviation per contact is

$$
\frac{0.05\,S}{2}\sqrt{\sum_j(w_jL_j)^2}
=\frac{0.05\times20\,000\times0.260}{2}=130\ \Omega\,\mathrm{\mu m}.
$$

Independent gap scatter of 5 nm gives $\tfrac12\times100\times\sqrt{\sum_jw_j^2}=\tfrac12\times100\times0.82=41$ ohm micrometres. The value from a single structure therefore carries a random error of this size on top of the 500 ohm micrometre offset, and five points give only a rough estimate of that random error.

The other effects estimated here are each well below the 500 ohm micrometre offset. A ballistic estimate with Fermi–Dirac statistics gives about 51 ohm micrometres for a channel between two ideal reservoirs, taking two valleys and a rough effective mass of 0.5 electron masses; masses from 0.35 to 0.8 give 45 to 60. The corresponding mean free path, $51/20\,000$ µm or about 2.5 nm, is far below both the shortest gap and the transfer length. It is also shorter than the Fermi wavelength of about 11 nm, and $S$ is 0.78 of $h/e^2$, so this length is a formal estimate; it shows only that transport is far from ballistic. With abrupt ideal contacts at the channel ends, half of the 51 ohm micrometres would appear in each contact resistance even for a diffusive channel. Here the current leaves the sheet over a transfer length some thirty times the mean free path, and in a two-flux model the term enters in quadrature, $\sqrt{1500^2+25^2}=1500.2$ ohm micrometres, which is negligible. A metal finger of 1 ohm per square, 1.05 µm wide and crossing a channel 5 µm wide, has an end-to-end resistance of $5/1.05=4.8$ ohm. Multiplied by the channel width, this adds at most 24 ohm micrometres per contact. This term changes the extracted contact resistance, but not the error $Sd/2$, provided it is equal in all devices. A width error of 50 nm in 5 µm rescales every resistance by 1 %. With a gate oxide of 10 nm SiO$_2$, the density above needs a gate overdrive of 4.64 V. At 50 mV drain bias the mean density then falls by $0.05/(2\times4.64)=0.54$ %, which raises $Sd/2$ by about 3 ohm micrometres.

## Values computed for the example and the checks

```
Sheet resistance: 20000 ohm per square; gap offset: 50 nm
True transfer length: 75 nm
Contact length drawn, made: 1000, 1050 nm
Channel width: 5 um
Gap drawn 100 nm, made 50 nm: R = 4000.1 ohm um
Gap drawn 200 nm, made 150 nm: R = 6000.1 ohm um
Gap drawn 300 nm, made 250 nm: R = 8000.1 ohm um
Gap drawn 500 nm, made 450 nm: R = 12000.1 ohm um
Gap drawn 800 nm, made 750 nm: R = 18000.1 ohm um
Fitted slope: 20000.0 ohm per square
Intercept, drawn gaps: 2000.1 ohm um
Intercept, made gaps: 3000.1 ohm um
True contact resistance: 1500.0 ohm um
Extracted contact resistance: 1000.0 ohm um
Underestimate, network: 500.0 ohm um
Underestimate, formula: 500.0 ohm um
Relative underestimate: 33.3 %
Extracted transfer length: 50.0 nm
True contact resistivity: 1.125e-06 ohm cm2
Extracted contact resistivity: 5.000e-07 ohm cm2
Error with channel sheet 10000 ohm: -250.0 ohm um
Error with channel sheet 40000 ohm: -1000.0 ohm um
Short contact drawn, made: 60, 110 nm
Short contact, true as drawn: 2258.9 ohm um
Short contact, true as made: 1668.6 ohm um
Short contact, extracted: 1168.7 ohm um
Gaps 10 % short: slope 18000.0 ohm per square
Gaps 10 % short: contact 1500.0 ohm um
Good contact, transfer length: 20 nm
Good contact true, extracted: 400.0, -99.9 ohm um
Twin structure, largest data difference: 0.033 ohm um
Gap scatter 5 nm: contact std 41 ohm um
Sheet scatter 5 %: contact std 130 ohm um
Width error 50 nm: 1.0 % of R
Metal sheet 1 ohm: finger at most 24 ohm um
Density: 1.0e+13 per cm2; temperature: 300 K
Mobility: 31.2 cm2/Vs; mass: 0.5 electron masses
Fermi level above band edge: 10.9 meV
Thermal energy: 25.9 meV
Ballistic resistance, whole device: 50.7 ohm um
Backscattering mean free path: 2.5 nm
Drain bias: 50 mV; oxide thickness: 10 nm
Gate overdrive: 4.64 V; oxide field: 4.6 MV/cm
Mean density drop from drain bias: 0.54 %
Channel field, shortest gap: 0.0025 MV/cm
Velocity over rough saturation value: 2.6 %
Self-heating, shortest gap, upper estimate: 0.9 K
Electrostatic reach of a contact: 3.2 nm
```
